APPENDIX: THE VELOCITY-SATURATED REGION OF A SYMMETRIC DOUBLE-GATE SILICON TRANSISTOR

When the drain voltage V_D of an n-channel transistor exceeds the saturation value V_dsat, the excess U = V_D − V_dsat drops across a region next to the drain in which the electrons move at their saturation velocity. This appendix derives the length ΔL of that region, the field inside it and the peak field E_m at the drain. The method is called pseudo-two-dimensional because the flux through the gates enters a differential equation in the channel coordinate alone.


A1. Geometry and sign conventions

A silicon film of thickness t_si fills 0 ≤ x ≤ t_si. An oxide of thickness t_ox covers each face, and both outer surfaces carry gates at the same voltage. The channel runs along y, from source to drain, and nothing varies along the width W. The origin y = 0 is the saturation point, where the longitudinal field first reaches the value E_sat; the drain edge is at y = ΔL.

The electrostatic potential in the film is φ(x, y). Its average over the thickness is φ_a(y), and its value at either face is φ_s(y); the two faces are equivalent by symmetry. The channel potential, measured from the source, is

V(y) = V_dsat + φ_a(y) − φ_a(0).   (1)

The symbol E denotes the positive quantity E = dV/dy. The y component of the electric field is therefore −E, and electrons are driven towards the drain.

The permittivities of silicon and oxide are ε_s and ε_ox, and C_ox = ε_ox/t_ox is the capacitance per area of one gate oxide. V_G′ is the gate voltage less the flat-band voltage, on the same reference as φ.


A2. Premises

(a) The state is steady. Between y = 0 and y = ΔL there is no generation or recombination, and no current flows through the oxides.

(b) For E ≥ E_sat the mean electron velocity along y is the constant v_sat.

(c) Holes are absent, and ionised acceptors have a uniform density N_a, which may be zero.

(d) The oxides and their interfaces contain no charge. The oxide field is normal to the film and equals the potential difference across the oxide divided by t_ox.

(e) Along the channel, the surface potential changes by the same amount as the average potential: φ_s(y) − φ_s(0) = φ_a(y) − φ_a(0).

(f) At y = 0 the film charge has its gradual-channel value, which means that it is balanced by the flux from the two gates alone.

(g) Both gates cover the whole region 0 ≤ y ≤ ΔL, and V(ΔL) = V_D.


A3. The charge in the film is constant

Let n_s(y) be the number of electrons per unit area of film, integrated over x. By premise (b) the magnitude of the current is

I = W q n_s v_sat.   (2)

Premise (a) makes I independent of y. Since W, q and v_sat are constants, n_s is also independent of y. The total film charge per area,

Q = −q (n_s + N_a t_si),   (3)

therefore has one value throughout the region.


A4. Gauss's law for the film

Take a box that spans the full film thickness and extends from 0 to y. Per unit width, the outward electric flux through its two end faces is

−ε_s t_si [φ_a′(y) − φ_a′(0)],

where a prime on φ_a means d/dy. The thickness average appears because the flux is integrated over x.

Each gate sends the displacement C_ox (V_G′ − φ_s) into the film. The normal displacement is continuous at the charge-free interfaces, so the outward flux through the two gated faces together is

−2 C_ox ∫₀^y [V_G′ − φ_s(η)] dη.

The sum of the two fluxes equals the enclosed charge Q y. Differentiating with respect to y gives

−ε_s t_si φ_a″(y) − 2 C_ox [V_G′ − φ_s(y)] = Q.   (4)

Premise (f) fixes the same charge at the saturation point:

Q = −2 C_ox [V_G′ − φ_s(0)].   (5)

Because Q is constant, (5) can be subtracted from (4). The gate voltage and the charge cancel:

ε_s t_si φ_a″(y) = 2 C_ox [φ_s(y) − φ_s(0)].   (6)

By premise (e) the bracket equals φ_a(y) − φ_a(0), which is V − V_dsat by (1). Also φ_a″ = d²V/dy². Hence

d²V/dy² = (V − V_dsat)/l²,   (7)

l = √(ε_s t_si/(2 C_ox)) = √(ε_s t_ox t_si/(2 ε_ox)).   (8)

The factor 2 counts the gates. The same length follows from half the film: by symmetry no flux crosses the midplane, so a layer of thickness t_si/2 is served by one gate.


A5. Potential and field

Equation (7) is linear and of second order, so two conditions at y = 0 determine its solution. They are V(0) = V_dsat and E(0) = E_sat.

The general solution is V − V_dsat = A cosh(y/l) + B sinh(y/l). The first condition gives A = 0. The derivative at the origin is B/l, so the second gives B = l E_sat. Thus

V(y) = V_dsat + l E_sat sinh(y/l),   (9)

E(y) = E_sat cosh(y/l).   (10)

Since cosh(y/l) ≥ 1, the field is nowhere below E_sat in the region. The solution is therefore consistent with the use of v_sat in premise (b). The field also increases with y, which places its maximum at the drain edge.


A6. Length of the region and peak field

Setting V(ΔL) = V_D in (9) gives sinh(ΔL/l) = U/(l E_sat), and hence

ΔL = l arcsinh(U/(l E_sat)).   (11)

The peak field is E_m = E_sat cosh(ΔL/l). With cosh² = 1 + sinh² and the positive root,

E_m = √((U/l)² + E_sat²).   (12)

The identity arcsinh w = ln(w + √(1 + w²)) turns (11) into a relation between the two results:

ΔL = l ln[(U/l + E_m)/E_sat].   (13)

Integrating (7) over the region provides a flux balance,

ε_s t_si (E_m − E_sat) = 2 C_ox ∫₀^ΔL (V − V_dsat) dy.   (14)

The left side is the growth of longitudinal flux between the saturation point and the drain, per unit width. The right side is the reduction of the flux supplied by the two gates, relative to a region held at V_dsat throughout.


A7. Dependence on voltage and thickness

Differentiate (11) with respect to V_D, with V_dsat, E_sat and l held fixed:

dΔL/dV_D = 1/√((U/l)² + E_sat²) = 1/E_m.   (15)

Each further increment of drain voltage lengthens the region by that increment divided by the peak field. As E_m grows with U, the lengthening per volt decreases.

For U much smaller than l E_sat, expansion of (11) and (12) gives, to leading order,

ΔL ≈ U/E_sat,   E_m − E_sat ≈ U²/(2 l² E_sat).   (16)

For U much larger than l E_sat, the square root √(1 + w²) with w = U/(l E_sat) tends to w, so that

ΔL ≈ l ln[2U/(l E_sat)],   E_m ≈ U/l.   (17)

The effect of thickness enters through l. At fixed U and E_sat, (12) shows that a smaller l raises the peak field. For the length, differentiation of (11) gives

dΔL/dl = g(w),   g(w) = arcsinh w − w/√(1 + w²).   (18)

Here g(0) = 0 and dg/dw = w²/(1 + w²)^(3/2), which is positive for w > 0. Thus g(w) > 0, and a smaller l shortens the region. Halving both t_si and t_ox halves l, by (8).


A8. Consistency with the rest of the channel

Let L be the distance from source to drain. Between the source and the saturation point the field does not exceed E_sat, because y = 0 is the first point where that value is reached. Integrating the field over this part, whose length is L − ΔL, yields

V_dsat ≤ E_sat (L − ΔL).   (19)

A chosen set of V_dsat, E_sat and L must satisfy this inequality.


A9. Numerical illustration

Consider a model device at 300 K with t_si = 10 nm, t_ox = 2 nm, L = 200 nm and V_D = 1.0 V. The static relative permittivity of silicon is 11.7 at 300 K (compiled value, Ioffe Institute). The remaining parameters are assumed: a relative permittivity of 4 for the gate oxide, E_sat = 5 × 10⁴ V/cm and V_dsat = 0.4 V.

The permittivity of free space cancels in (8), which gives

l = √(11.7 × 2 nm × 10 nm/(2 × 4)) = 5.41 nm.

The excess voltage is U = 0.60 V, and the voltage scale of the region is l E_sat = 0.0270 V. Their ratio is w = 22.2. Equations (11) and (12) then give

ΔL = 5.41 nm × arcsinh(22.2) = 20.5 nm,

E_m = 1.11 × 10⁶ V/cm.

The region occupies 10.3 percent of the distance from source to drain. The peak field is 22.2 times E_sat and exceeds U/l by less than 1 percent, so this device lies in the regime of (17).

By (9), the part of U that drops within the last length l before the drain is 1 − sinh(ΔL/l − 1)/sinh(ΔL/l), or 63.3 percent. Each side of the flux balance (14) equals 1.10 × 10⁻¹⁰ C per metre of device width.

For (19), the mean field between source and saturation point is V_dsat/(L − ΔL) = 2.23 × 10⁴ V/cm. It is below E_sat, so the chosen parameters satisfy the inequality. For this model device, the velocity-saturated region is 20.5 nm long and its peak field is 1.11 × 10⁶ V/cm.